# Peak cohesive stress from the universal binding law, tested on MgO cleavage

**Q:** You say the strength of a crystal plane follows from a formula for its separation energy. What is being pulled, and what does the energy count?

**A:** Take a crystal cut by an imagined flat plane, and move the two halves apart rigidly along the normal. Let $x\ge 0$ be the opening beyond the equilibrium spacing. The energy per area of the plane, counted from complete separation, is taken as

$$E(x)=-2\gamma\left(1+\frac{x}{l}\right)e^{-x/l},$$

where $\gamma$ is the energy per area of one new surface and $l>0$ is a decay length. Separation makes two surfaces, hence $E(\infty)-E(0)=2\gamma$. This form is known as the universal binding relation. For now it is an assumption.

**Q:** Energy is not stress. Which sign do you use?

**A:** To open the gap slowly by $dx$, the outside load does work $\sigma\,dx$ per area, and this work is stored as $dE$. So tensile stress is positive and $\sigma=+dE/dx$. The product rule gives

$$\sigma=-2\gamma\left[\frac1l e^{-x/l}-\frac1l\left(1+\frac xl\right)e^{-x/l}\right]=\frac{2\gamma}{l^2}\,x\,e^{-x/l}.$$

The two terms without a factor $x$ cancel, so the closed gap is free of stress, as equilibrium requires.

**Q:** Then the stress rises at first and dies out later. Could there be several maxima?

**A:** Differentiate again:

$$\frac{d\sigma}{dx}=\frac{2\gamma}{l^2}\left(1-\frac xl\right)e^{-x/l}.$$

The prefactor and the exponential are positive, so the slope is positive for $x<l$ and negative for $x>l$. There is one maximum, at $x=l$, and its height is

$$\sigma_p=\frac{2\gamma}{l^2}\,l\,e^{-1}=\frac{2\gamma}{e\,l}.$$

Here $e$ is Euler's number; the elementary charge will be written $q_e$.

**Q:** Has the plane been broken by the time it reaches the peak?

**A:** Not in energy. The work done up to there is

$$E(l)-E(0)=-\frac{4\gamma}{e}+2\gamma=2\gamma\left(1-\frac2e\right),$$

which is 26% of $2\gamma$. Under a constant load just above $\sigma_p$ the gap has no equilibrium and runs open. If the opening itself is controlled, the remaining 74% must still be supplied while the stress falls.

**Q:** I can look up a surface energy, but nobody hands me $l$.

**A:** It follows from the stiffness of the gap. At $x=0$ the slope of the stress is $k=2\gamma/l^2$, so

$$l=\sqrt{\frac{2\gamma}{k}},\qquad \sigma_p=\frac{2\gamma}{e}\sqrt{\frac{k}{2\gamma}}=\frac{\sqrt{2\gamma k}}{e}.$$

An elastic modulus gives an estimate of $k$. Strain the crystal by $\varepsilon$ along the normal without lateral strain. The stress is $C_{11}\varepsilon$, and each gap, of equilibrium spacing $d$, opens by $\varepsilon d$. If only neighbouring planes interact, the stress is also $k\varepsilon d$, hence $k=C_{11}/d$.

**Q:** All this hangs on one convenient function. Why that one?

**A:** It is a limit of a wider family. Let an attraction decay at rate $\alpha$ and a repulsion at a faster rate $\beta$:

$$E=-Pe^{-\alpha x}+Re^{-\beta x}.$$

Zero stress at $x=0$ requires $\alpha P=\beta R$, and the depth requires $P-R=2\gamma$. Therefore $P=2\gamma\beta/(\beta-\alpha)$, $R=2\gamma\alpha/(\beta-\alpha)$, and

$$E=-2\gamma\,\frac{\beta e^{-\alpha x}-\alpha e^{-\beta x}}{\beta-\alpha}.$$

Put $\beta=\alpha+\delta$ and expand $e^{-\delta x}=1-\delta x+\dots$ The fraction becomes

$$e^{-\alpha x}\,\frac{\alpha+\delta-\alpha(1-\delta x+\dots)}{\delta}\;\longrightarrow\;(1+\alpha x)e^{-\alpha x}\quad(\delta\to0).$$

This is the universal form with $l=1/\alpha$.

**Q:** Real rates will differ. How wrong is the peak then?

**A:** Compare at equal $2\gamma$ and equal $k$. The stress is

$$\sigma=\frac{2\gamma\alpha\beta}{\beta-\alpha}\left(e^{-\alpha x}-e^{-\beta x}\right),$$

with initial slope $k=2\gamma\alpha\beta$. The universal law with the same $k$ has $l=1/\sqrt{\alpha\beta}$ and peak $2\gamma\sqrt{\alpha\beta}/e$.

The two-rate stress peaks where $\alpha e^{-\alpha x}=\beta e^{-\beta x}$, that is, at $x_*=L/(\beta-\alpha)$ with $L=\ln(\beta/\alpha)$. There $e^{-\beta x_*}=(\alpha/\beta)e^{-\alpha x_*}$, so the bracket equals $e^{-\alpha x_*}(\beta-\alpha)/\beta$ and the peak is $2\gamma\alpha e^{-\alpha x_*}$. Since $\alpha x_*=L/(e^L-1)$ and $\sqrt{\alpha/\beta}=e^{-L/2}$, the ratio of the two peaks is

$$\exp\left[1-\frac L2-\frac{L}{e^L-1}\right]=\exp\left[1-\frac L2\coth\frac L2\right].$$

With $y=L/2>0$, the function $y\cosh y-\sinh y$ starts at zero and has the positive derivative $y\sinh y$, so $y\coth y>1$. Within this family the universal law therefore gives the highest peak.

**Q:** I want a crystal whose separation energy is computed without your law.

**A:** Take MgO split along (001), in a rigid-ion model: charges $\pm Zq_e$ with $Z=2$, Coulomb forces, and an exponential repulsion between nearest neighbours. The inputs are rough values for MgO, $d=0.210$ nm and $C_{11}=300$ GPa.

Each (001) plane is a square lattice of spacing $d$ with alternating charges. A shift by $d$ along either axis reverses all signs, so the charge density contains only wavevectors $\mathbf G=(\pi/d)(m,n')$ with $m$ and $n'$ odd. Taking the origin on a positive ion, each ion contributes equally to such a component, whose amplitude is $Zq_e/d^2$. Away from the plane, Laplace's equation makes its potential decay as $e^{-Gz}$. The jump of the field across the plane fixes the potential's amplitude as $Zq_e/(2\varepsilon_0d^2G)$.

Multiply by the facing ion's charge and divide by the area $d^2$ per ion. Planes a distance $nd$ apart then have the energy per area

$$(-1)^n\sum_{\mathbf G}A_Ge^{-Gnd},\qquad A_G=\frac{Z^2q_e^2}{2\varepsilon_0d^4G},$$

because facing ions have opposite charges for odd $n$ and equal charges for even $n$.

**Q:** How many such pairs does the cut separate?

**A:** There are $n$ pairs at distance $nd$: the lower plane can be the first to the $n$th below the cut. One nearest-neighbour contact per ion crosses the gap. So

$$E(x)=Be^{-x/\rho}-\sum_{n\ge1}n(-1)^{n+1}\sum_{\mathbf G}A_Ge^{-G(nd+x)}.$$

Define the sums

$$F=\sum_n n(-1)^{n+1}\sum_{\mathbf G}A_GGe^{-Gnd},\qquad S_j=\sum_n n^j(-1)^{n+1}\sum_{\mathbf G}A_GG^2e^{-Gnd}.$$

Zero stress at $x=0$ gives $B/\rho=F$. For the modulus, a uniform normal strain $\varepsilon$ lengthens the distance $nd$ by $nd\varepsilon$. The second derivative of the energy per plane and area with respect to $\varepsilon$ is $C_{11}d$, so

$$d^2\left(\frac F\rho-S_2\right)=C_{11}d\quad\Rightarrow\quad \frac1\rho=\frac{C_{11}/d+S_2}{F}.$$

This fixes $\rho=0.0320$ nm, and then $B=F\rho$.

**Q:** A sum over planes is an easy place to lose a factor. Is there another road to $F$?

**A:** Yes, through the Madelung constant $M$. With $C=Z^2q_e^2/(4\pi\varepsilon_0)$, the Coulomb energy per ion is $-MC/(2d)$. A small uniform expansion by $\varepsilon$ in all three directions raises it by $MC\varepsilon/(2d)$. By cubic symmetry one direction contributes a third, $MC\varepsilon/(6d)$. The plane picture gives $Fd^2\cdot d\varepsilon$ for the same change, so $Fd^4/C=M/6$. A direct sum over ions gives $M=1.7476$, hence $M/6=0.2913$; the plane sum gives 0.2913 as well.

**Q:** Now the numbers, please.

**A:** The model gives $2\gamma=-E(0)=2.08$ J/m² (13.0 eV/nm²), or $\gamma=1.04$ J/m². Its gap stiffness is $k=F/\rho-S_1=1361$ GPa/nm. Given these two numbers, the universal law predicts

$$l=\sqrt{\frac{2.076\ \text{J/m}^2}{1.361\times10^{21}\ \text{N/m}^3}}=0.0391\ \text{nm},$$

$$\sigma_p=\frac{2.076\ \text{J/m}^2}{2.718\times3.906\times10^{-11}\ \text{m}}=19.6\ \text{GPa}.$$

That is 6.5% of $C_{11}$. The maximum found directly on the rigid-ion energy is 19.3 GPa, at an opening of 0.0388 nm. The universal peak is thus about 1% too high relative to the model it represents.

**Q:** Luck?

**A:** The two-rate formula accounts for it. The slowest Coulomb term decays over 0.0473 nm and the repulsion over 0.0320 nm, so $\beta/\alpha=1.476$ and $L=0.389$. The formula then gives a peak ratio of 0.9875, against 0.9891 from the full model. The rates differ by 48%, but the loss is of second order: for small $y$, $y\coth y\approx1+y^2/3$, so with $y=L/2$ the ratio is about $1-L^2/12$, and $L^2/12$ is only 0.013 here. Between $x=0$ and $10\,l$ the two energy curves differ by at most 0.8% of $2\gamma$ at the sampled openings. This shows that the shape suits the model; it does not show that the model is MgO.

**Q:** And if I had used $C_{11}/d$ for the stiffness?

**A:** You would have had 1429 GPa/nm, since $kd/C_{11}=0.953$. The difference is $k-C_{11}/d=S_2-S_1$, in which planes at distance $nd$ carry the weight $n(n-1)$. Neighbours drop out. The leading term is $n=2$, where equal charges face each other, and it is negative. At fixed $2\gamma$ the peak varies as $\sqrt k$, so the shortcut would raise it by about 2.4%.

**Q:** Real surfaces relax, and real ions need not carry two full charges.

**A:** Let the outermost plane of each half move along the normal after separation. It moves inward by 0.0012 nm, and $2\gamma$ falls by 0.09%. This leaves out unequal shifts of Mg and O and the polarization of the ions.

The charge matters more. With $Z=1.8$, and with $d$ and $C_{11}$ held fixed while the repulsion is refitted, $2\gamma$ becomes 1.94 J/m² and the model's own peak 18.7 GPa. These are 7% and 3% below the values for $Z=2$.

**Q:** At room temperature the ions also move. Does that not blur the peak?

**A:** It does, and the blur can be estimated. Let the local opening be $x+u$, with $u$ Gaussian, of zero mean and variance $s^2$. Then $\langle e^{tu}\rangle=e^{t^2s^2/2}$, and differentiation with respect to $t$ gives $\langle ue^{tu}\rangle=ts^2e^{t^2s^2/2}$. With $t=-1/l$ the mean stress is

$$\langle\sigma\rangle=\frac{2\gamma}{l^2}\left(x-\frac{s^2}{l}\right)e^{-x/l+s^2/(2l^2)}.$$

Its maximum lies where $x-s^2/l=l$. The exponent there is $-1-s^2/l^2+s^2/(2l^2)$, so the peak becomes $\sigma_pe^{-s^2/(2l^2)}$.

For $s$, treat one Mg–O pair across the gap as an independent oscillator with spring constant $kd^2$, reduced mass $\mu$ and $\omega=\sqrt{kd^2/\mu}$. Its mean energy is $\hbar\omega\left[\tfrac12+1/(e^{\hbar\omega/k_BT}-1)\right]=\tfrac12\hbar\omega\coth(\hbar\omega/2k_BT)$. Half of this is the potential energy $\tfrac12kd^2s^2$, hence

$$s^2=\frac{\hbar\omega}{2kd^2}\coth\frac{\hbar\omega}{2k_BT}.$$

At 300 K, with $\hbar\omega=40$ meV, this gives $s=0.0091$ nm and a factor of 0.973, a loss of about 3%. It is a rough estimate and not a bound: the only spring it includes is the one across the gap, taken at zero opening. That stiffness vanishes at the peak, while at every opening an ion is also held by the other ions of its own half of the crystal, which the estimate leaves out.

**Q:** Those are small corrections to a huge stress. I would not trust a dielectric layer at 19 GPa.

**A:** Nor should you, for two reasons. First, $\sigma_p$ keeps both halves rigid, whereas a load stretches every gap. Under uniform normal strain, the model's stiffness against a shift of Mg relative to O along the normal, with no depolarizing field, falls to zero at a strain of 0.08 and a stress of 15.4 GPa. The flawless model crystal thus distorts about 20% below $\sigma_p$; whether real MgO does so is beyond a rigid-ion model. Second, $\sigma_p$ assumes that the whole plane opens at once. A crack opens it piece by piece. Take a layer of thickness $h$ bonded between rigid plates, stretched along its normal and then held. Let a crack much longer than $h$ run parallel to the plates.

Far ahead of the tip the layer stores $\sigma^2/(2C_{11})$ per volume, or $\sigma^2h/(2C_{11})$ per area. Far behind the tip it is unloaded, but two surfaces have been made. Advancing the crack turns one state into the other, so it can grow when

$$\frac{\sigma^2h}{2C_{11}}\ge2\gamma,\qquad \sigma_c=\sqrt{\frac{2C_{11}\cdot2\gamma}{h}}.$$

For $h=100$ nm,

$$\sigma_c=\sqrt{\frac{2\times300\times10^9\times2.076}{10^{-7}}}\ \text{Pa}=3.53\ \text{GPa},$$

which is 18% of $\sigma_p$. The formula treats the layer as linear up to fracture. To test the energy balance, one gap obeying the universal law was put in series with a linear elastic remainder, and the intact and open states were given equal energies at the same stretch. The stress was again 3.53 GPa. This does not test the linearity of the layer itself. If every gap softened as it opened, the layer would store more energy at the same stress, and $\sigma_c$ would be a few per cent lower at this thickness.

**Q:** For a thin enough layer your crack formula must exceed the peak $\sigma_p$ of the rigid halves.

**A:** Set $\sigma_c=\sigma_p$, with $\sigma_p^2=2\gamma k/e^2$:

$$\frac{2C_{11}\cdot2\gamma}{h}=\frac{2\gamma k}{e^2}\quad\Rightarrow\quad h=\frac{2e^2C_{11}}{k}=3.3\ \text{nm}.$$

The surface energy cancels. Near and below this thickness the crack formula fails, mainly because the whole layer ahead of the tip is no longer linear. At 3.3 nm the energy balance gives a stress 6% below the formula if only one gap softens, and 24% below if all gaps soften as in the rigid-ion model. With all gaps softening the shortfall is still 14% at 10 nm, 8% at 30 nm and 4% at 100 nm. For thick layers a long crack governs, and the strength approaches the $h^{-1/2}$ law slowly and from below.

**Q:** How does this bear on the dielectric between my metal lines?

**A:** With care. The inputs $d$ and $C_{11}$ are close to those of real MgO, and a surface energy near 1 J/m² is of the right size for its (001) face. But MgO has a relative permittivity of roughly 10, so it is not a low-k material. A thickness of 100 nm suits an interlayer dielectric; MgO tunnel barriers are only a nanometre or two thick, where the crack formula does not apply. Low-k organosilicate glasses are amorphous and often porous, with moduli of very roughly 10 GPa. They have no crystal planes to define $d$, so the MgO stresses must not be carried over to them.

Of the assumptions examined here, that of a flawless plane matters most. In this example a long crack lowers the stress from 19.6 to 3.5 GPa, far more than any other effect sized here. Moisture that weakens bonds at the tip would lower the work of separation, and $\sigma_c$ with its square root at fixed $C_{11}$ and $h$. Plastic flow would add to the work. Neither is in the model, nor are dispersion forces. The in-plane stress of a deposited film is a different loading and needs its own energy balance. The main values are in the numerical output below.

## Table of computed values

```
INPUTS (d and C11 are rough values for MgO)
plane spacing d                       0.210 nm
modulus C11                           300 GPa
ionic charge                          2.0 e
RIGID-ION MODEL
Madelung constant, direct sum         1.7476
pull number (Madelung/6)              0.29126
repulsion decay length rho            0.03202 nm
slowest Coulomb decay length          0.04727 nm
work of separation 2 gamma            2.076 J/m2
surface energy gamma                  1.038 J/m2
2 gamma in other units                12.96 eV/nm2
gap stiffness k                       1361.2 GPa/nm
C11/d                                 1428.6 GPa/nm
k d/C11                               0.9528
model's own peak stress               19.35 GPa
model's own peak opening              0.03882 nm
UNIVERSAL LAW FROM 2 gamma AND k
decay length l = peak opening         0.03906 nm
peak stress 2 gamma/(e l)             19.56 GPa
peak stress / C11                     0.0652
share of work spent at peak           0.2642
work spent at peak                    0.549 J/m2
SHAPE ERROR
model peak / universal peak           0.9891
ratio of decay rates                  1.4762
two-rate formula for peak ratio       0.9875
largest energy error / 2 gamma        0.0075
OTHER NEGLECTED EFFECTS
outer-plane shift (minus = inward)    -0.00118 nm
relaxation energy / 2 gamma           0.00092
lower charge tried                    1.8 e
2 gamma at lower charge               1.940 J/m2
model peak at lower charge            18.68 GPa
temperature                           300 K
masses of Mg and O                    24.305, 15.999 u
oscillator quantum                    40.3 meV
rms opening of one pair               0.00908 nm
factor on peak from this motion       0.9733
layer thickness h                     100 nm
long-crack stress, formula            3.530 GPa
long-crack stress, equal energies     3.529 GPa
long-crack stress / universal peak    0.1805
thickness where the two are equal     3.26 nm
```
